# Halide p-pi orbitals in octahedral MX6 and their metal partners: verification in Python

```python
"""
Result under test: in octahedral MX6 the twelve halide p-pi orbitals span
T1g + T2g + T1u + T2u.  T2g pairs with metal d and T1u with metal p;
T1g and T2u have no metal s, p or d partner (first partners: g and f).
Symbols: R = 3x3 matrix of a symmetry operation, D = its action on the 18
halide p orbitals (site, xyz), l = angular momentum of a metal shell,
S_pi = overlap of one metal orbital with one halide p-pi orbital.
Example: WF6, restricted Hartree-Fock with density fitting and a W core
potential.  Shares are Loewdin populations of a single molecular orbital.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
sites = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                  [0, -1, 0], [0, 0, 1], [0, 0, -1]], dtype=float)

# ---------- the group and its irreducible characters ----------
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1.0, -1.0], repeat=3):
        R = np.zeros((3, 3))
        for i in range(3):
            R[i, perm[i]] = signs[i]
        operations.append(R)
dets = np.array([round(np.linalg.det(R)) for R in operations])
parity = np.array([round(np.linalg.det(abs(R))) for R in operations])
rot_trace = np.array([d * np.trace(R) for d, R in zip(dets, operations)])
even = {"A1": np.ones(48), "A2": parity,
        "E": np.array([np.trace(abs(R)) - 1 for R in operations]),
        "T1": rot_trace, "T2": parity * rot_trace}
chars = {}
for name, chi in even.items():
    chars[name + "g"] = chi
    chars[name + "u"] = chi * dets
names = list(chars)
table = np.array([chars[n] for n in names])
assert np.allclose(table @ table.T / 48, np.eye(10))

# ---------- action on the halide p orbitals ----------
D = np.array([np.kron((sites @ R @ sites.T > 0.5).astype(float), R)
              for R in operations])
P_pi = np.zeros((18, 18))
for a, n in enumerate(sites):
    P_pi[3*a:3*a+3, 3*a:3*a+3] = np.eye(3) - np.outer(n, n)
chi_pi = np.array([np.trace(P_pi @ d) for d in D])
is_E = np.array([np.allclose(R, np.eye(3)) for R in operations])
is_C2 = np.array([np.allclose(R, np.diag(np.diag(R))) and d == 1
                  and np.trace(R) < 0 for R, d in zip(operations, dets)])
assert np.allclose(chi_pi[is_E], 12) and np.allclose(chi_pi[is_C2], -4)
assert np.allclose(chi_pi[~(is_E | is_C2)], 0)
count_pi = {n: int(round(np.mean(chars[n] * chi_pi))) for n in names}
for n in names:
    short = (chars[n][is_E][0] - chars[n][is_C2][0]) / 4
    assert abs(short - count_pi[n]) < 1e-12
T_SETS = ["T1g", "T2g", "T1u", "T2u"]
assert all(count_pi[n] == (1 if n in T_SETS else 0) for n in names)

# independent road: levels of a random invariant matrix
rng = np.random.default_rng(5)
A = rng.normal(size=(18, 18))
A = A + A.T
H = np.mean([d @ A @ d.T for d in D], axis=0)
w_pi, v_pi = np.linalg.eigh(P_pi)
basis_pi = v_pi[:, w_pi > 0.5]
e_rand, v_rand = np.linalg.eigh(basis_pi.T @ H @ basis_pi)
triples = e_rand.reshape(4, 3)
assert np.ptp(triples, axis=1).max() < 1e-10
assert np.diff(triples.mean(axis=1)).min() > 1e-4
found = []
for k in range(4):
    vec = basis_pi @ v_rand[:, 3*k:3*k+3]
    chi = np.array([np.trace(vec.T @ d @ vec) for d in D])
    found += [n for n in names if np.allclose(chi, chars[n])]
assert sorted(found) == sorted(T_SETS)

# ---------- explicit symmetry orbitals, one from each set ----------
projector = {n: chars[n][is_E][0] / 48 * np.tensordot(chars[n], D, 1)
             for n in names}
# order of sites: +x, -x, +y, -y, +z, -z; each row holds px, py, pz
o = [0, 0, 0]
salc = {
    "T1g": [[0, 1, 0], [0, -1, 0], [-1, 0, 0], [1, 0, 0], o, o],
    "T2g": [[0, 1, 0], [0, -1, 0], [1, 0, 0], [-1, 0, 0], o, o],
    "T1u": [[0, 0, 1], [0, 0, 1], [0, 0, 1], [0, 0, 1], o, o],
    "T2u": [[0, 0, 1], [0, 0, 1], [0, 0, -1], [0, 0, -1], o, o]}
salc = {n: np.array(v, float).ravel() / 2 for n, v in salc.items()}
for n, v in salc.items():
    assert np.allclose(projector[n] @ v, v) and np.allclose(P_pi @ v, v)
    assert abs(v @ v - 1) < 1e-12

# ---------- metal shells: reduction against real overlap integrals ----------
angle = np.arccos(np.clip((rot_trace - 1) / 2, -1, 1))
metal_count = {}
for l in range(5):
    chi = 1 + 2 * sum((np.cos(m * angle) for m in range(1, l + 1)),
                      np.zeros(48))
    chi = chi * np.where(dets < 0, (-1)**l, 1)
    for n in names:
        metal_count[l, n] = int(round(np.mean(chi * chars[n])))


def blocks(mol):
    """List of (atom, l, indices) for every contracted shell."""
    out, start = [], 0
    for ib in range(mol.nbas):
        l = mol.bas_angular(ib)
        for _ in range(mol.bas_nctr(ib)):
            out.append((mol.bas_atom(ib), l,
                        np.arange(start, start + 2*l + 1)))
            start += 2*l + 1
    return out


model_distance, metal_exp, halide_exp = 3.4, 0.3, 0.6
toy = gto.M(atom=[("W", (0, 0, 0))] +
            [("F", tuple(model_distance * s)) for s in sites],
            unit="Bohr", verbose=0,
            basis={"W": [[l, [metal_exp, 1.0]] for l in range(5)],
                   "F": [[1, [halide_exp, 1.0]]]})
S_toy = toy.intor("int1e_ovlp")
toy_blocks = blocks(toy)
halide_idx = np.concatenate([b[2] for b in toy_blocks if b[0] > 0])
group_overlap, single_overlap = {}, {}
for atom, l, idx in toy_blocks:
    if atom == 0:
        part = S_toy[np.ix_(idx, halide_idx)]
        # columns 1 and 2 are py and pz of the halide on +x
        single_overlap[l] = np.linalg.norm(part[:, 2 if l == 1 else 1])
        for n in T_SETS:
            g = np.linalg.norm(part @ salc[n])
            group_overlap[l, n] = g
            assert (g > 1e-3) if metal_count[l, n] else (g < 1e-11)
assert abs(group_overlap[1, "T1u"] - 2 * single_overlap[1]) < 1e-10
assert abs(group_overlap[2, "T2g"] - 2 * single_overlap[2]) < 1e-10


# ---------- WF6 ----------
class Molecule:
    def __init__(self, basis, positions, dm0=None):
        self.mol = gto.M(atom=[("W", (0, 0, 0))] +
                         [("F", tuple(p)) for p in positions],
                         basis=basis, ecp={"W": "def2-svp"},
                         unit="Angstrom", verbose=0)
        mf = scf.RHF(self.mol).density_fit()
        mf.conv_tol = 1e-9
        self.total = mf.kernel(dm0=dm0)
        assert mf.converged
        self.dm = mf.make_rdm1()
        self.C, self.e = mf.mo_coeff, mf.mo_energy
        self.S = self.mol.intor("int1e_ovlp")
        w, U = np.linalg.eigh(self.S)
        self.half = (U * np.sqrt(w)) @ U.T
        self.nocc = self.mol.nelectron // 2
        self.blocks = blocks(self.mol)
        self.metal = {l: np.array([i for a, m, idx in self.blocks
                                   if a == 0 and m == l for i in idx],
                                  dtype=int) for l in range(4)}
        self.spd = np.concatenate([self.metal[l] for l in range(3)])
        self.weights, self.pi_part = self.classify(self.C)

    def classify(self, C):
        """Species weights and pi fraction of the fluorine p part."""
        low = self.half @ C
        per_atom = [[idx for a, l, idx in self.blocks if a == k and l == 1]
                    for k in range(1, 7)]
        V = np.array([low[np.concatenate([p[k] for p in per_atom])]
                      for k in range(len(per_atom[0]))])
        norm = (V**2).sum(axis=(0, 1)) + 1e-30
        wts = np.array([((projector[n] @ V)**2).sum(axis=(0, 1)) / norm
                        for n in names])
        return wts, ((P_pi @ V)**2).sum(axis=(0, 1)) / norm

    def share(self, rows, orbitals):
        low = self.half[rows] @ self.C[:, orbitals]
        return (low**2).sum() / len(orbitals)

    def levels(self):
        """Indices of the T1g, T2u, T2g and both T1u levels (18 F 2p MOs)."""
        top = np.arange(self.nocc - 18, self.nocc)
        label = np.array(names)[self.weights[:, top].argmax(axis=0)]
        assert self.weights[:, top].max(axis=0).min() > 0.999
        assert (label == "A1g").sum() == 1 and (label == "Eg").sum() == 2
        out = {n: top[label == n] for n in ("T1g", "T2u", "T2g")}
        t1u = top[label == "T1u"]
        assert len(t1u) == 6
        out["T1u upper"], out["T1u lower"] = t1u[3:], t1u[:3]
        for idx in out.values():
            assert len(idx) == 3 and np.ptp(self.e[idx]) * HARTREE < 1e-3
        return out

    def energies(self):
        return {n: self.e[i].mean() * HARTREE
                for n, i in self.levels().items()}


bond, longer_bond = 1.8, 1.85
small = Molecule("def2-svp", bond * sites)
large = Molecule("def2-tzvp", bond * sites)
stretched = Molecule("def2-svp", longer_bond * sites, small.dm)
lev, en = large.levels(), large.energies()
en_small, en_long = small.energies(), stretched.energies()
for case in (small, large):
    cl = case.levels()
    for n in ("T1g", "T2u"):
        assert case.share(case.spd, cl[n]) < 1e-8
    assert case.share(case.metal[2], cl["T2g"]) > 0.01
    assert case.share(case.metal[1], cl["T1u upper"]) + \
        case.share(case.metal[1], cl["T1u lower"]) > 0.001

# remove all W s, p, d functions while the Fock matrix is kept
SC = large.S @ large.C
fock = (SC * large.e) @ SC.T
keep = np.setdiff1d(np.arange(len(fock)), large.spd)
e_cut, c_cut = eigh(fock[np.ix_(keep, keep)], large.S[np.ix_(keep, keep)])
C_cut = np.zeros((len(fock), len(keep)))
C_cut[keep] = c_cut
label_cut = np.array(names)[large.classify(C_cut)[0].argmax(axis=0)]
shift_cut = {n: e_cut[label_cut == n][0] * HARTREE - en[n]
             for n in ("T1g", "T2u", "T2g")}
assert abs(shift_cut["T1g"]) < 1e-3 and abs(shift_cut["T2u"]) < 1e-3
assert shift_cut["T2g"] > 0.1

# ---------- neglected effect: spin-orbit coupling ----------
one = gto.M(atom="F 0 0 0", spin=1, verbose=0,
            basis={"F": [[1, [1.0, 1.0]]]})
with one.with_rinv_at_nucleus(0):
    check = abs(one.intor("int1e_prinvxp", comp=3)).max()
r_minus3 = (quad(lambda r: r * np.exp(-2*r*r), 0, 12)[0] /
            quad(lambda r: r**4 * np.exp(-2*r*r), 0, 12)[0])
assert abs(check - r_minus3) < 1e-6

so = 0
for atom in range(1, 7):
    with small.mol.with_rinv_at_nucleus(atom):
        so = so + small.mol.intor("int1e_prinvxp", comp=3)
so = so * 9 * constants.fine_structure**2 / 2    # bare F nucleus, Z = 9
t1g = small.levels()["T1g"]
others = np.setdiff1d(np.arange(len(small.e)), t1g)
so_share, so_inside = 0.0, 0.0
for component in so:
    V = small.C.T @ component @ small.C
    so_inside = max(so_inside, np.linalg.norm(V[np.ix_(t1g, t1g)], 2))
    amp = V[np.ix_(others, t1g)] / (small.e[t1g][None, :]
                                    - small.e[others][:, None])
    mixed = small.half[small.spd] @ small.C[:, others] @ amp
    so_share += (mixed**2).sum() / 4 / 3
so_split = 1.5 * so_inside * HARTREE
zeta_5d = 0.3                                    # eV, rough input
d_share = large.share(large.metal[2], lev["T2g"])
w_split = 1.5 * zeta_5d * d_share

# ---------- neglected effect: thermal bending ----------
temperature, move = 700.0, 0.10                  # K (rough), angstrom
half_kT = 0.5 * constants.k * temperature / constants.e
bend = {}
for n in ("T2u", "T2g"):
    pos = bond * sites + move * 2 * salc[n].reshape(6, 3)
    pos *= bond / np.linalg.norm(pos, axis=1)[:, None]
    bent = Molecule("def2-svp", pos, small.dm)
    rise = (bent.total - small.total) * HARTREE
    assert rise > 0
    top = np.arange(bent.nocc - 18, bent.nocc)
    order = np.argsort(bent.weights[names.index("T1g"), top])
    gained = bent.share(bent.spd, top[order[-3:]])
    assert gained > 1e-7
    bend[n] = (rise, gained, move * np.sqrt(half_kT / rise),
               3 * gained * half_kT / rise)

# ---------- output ----------
print("p-pi characters: E %d, C4^2 %d, all others 0"
      % (round(chi_pi[is_E][0]), round(chi_pi[is_C2][0])))
print("p-pi species:", " + ".join(n for n in names if count_pi[n]))
for l in range(5):
    print("metal %s species:" % "spdfg"[l],
          " + ".join(n for n in names if metal_count[l, n]))
print("Gaussian test: distance %.1f bohr, exponents M %.1f, X %.1f bohr^-2"
      % (model_distance, metal_exp, halide_exp))
print("single S_pi: p %.4f, d %.4f" % (single_overlap[1], single_overlap[2]))
print("group overlaps with metal s, p, d, f, g:")
for n in T_SETS:
    print("  %s:" % n, " ".join("%.4f" % group_overlap[l, n]
                                for l in range(5)))
print("WF6 bond length (rough input): %.2f angstrom" % bond)
print("basis functions: SVP %d, TZVP %d" % (len(small.e), len(large.e)))
print("TZVP levels: energy/eV; W s,p,d,f shares/%; pi part of F p/%")
for n, idx in lev.items():
    print("  %-9s %8.3f; %s; %.1f" % (
        n, en[n], " ".join("%.2f" % (100 * large.share(large.metal[l], idx))
                           for l in range(4)),
        100 * large.pi_part[idx].mean()))
homo_label = names[large.weights[:, large.nocc - 1].argmax()]
print("highest occupied level: %s" % homo_label)
print("basis shift TZVP-SVP of T1g energy: %.3f eV"
      % (en["T1g"] - en_small["T1g"]))
print("level minus T1g: TZVP; basis shift; shift at %.2f angstrom (eV)"
      % longer_bond)
for n in list(lev)[1:]:
    a, b, c = (x[n] - x["T1g"] for x in (en, en_small, en_long))
    print("  %-9s %.3f; %.3f; %.3f" % (n, a, a - b, c - b))
print("W d share of T2g, SVP: %.2f %%"
      % (100 * small.share(small.metal[2], small.levels()["T2g"])))
print("shift when W s,p,d are removed (eV):")
print("  T1g %.4f, T2u %.4f, T2g %.3f" % tuple(
    abs(shift_cut[n]) if n != "T2g" else shift_cut[n]
    for n in ("T1g", "T2u", "T2g")))
print("F spin-orbit splitting of T1g (bare nucleus): %.4f eV" % so_split)
print("W s,p,d share of T1g from F spin-orbit: %.1e %%" % (100 * so_share))
print("W 5d spin-orbit constant (rough input): %.1f eV" % zeta_5d)
print("estimated W spin-orbit splitting of T2g: %.3f eV" % w_split)
print("temperature (rough input): %.0f K; kT/2 = %.4f eV"
      % (temperature, half_kT))
print("trial bend: four F atoms moved by %.2f angstrom" % move)
for n, (rise, gained, rms, thermal) in bend.items():
    print("  %s bend: energy rise %.4f eV, W s,p,d in T1g %.3f %%"
          % (n, rise, 100 * gained))
    print("    thermal rms move %.3f angstrom, share (3 modes) %.3f %%"
          % (rms, 100 * thermal))
print("verified")
```

Running it gives:

```
p-pi characters: E 12, C4^2 -4, all others 0
p-pi species: T1g + T1u + T2g + T2u
metal s species: A1g
metal p species: T1u
metal d species: Eg + T2g
metal f species: A2u + T1u + T2u
metal g species: A1g + Eg + T1g + T2g
Gaussian test: distance 3.4 bohr, exponents M 0.3, X 0.6 bohr^-2
single S_pi: p 0.0855, d 0.2123
group overlaps with metal s, p, d, f, g:
  T1g: 0.0000 0.0000 0.0000 0.0000 0.7557
  T2g: 0.0000 0.0000 0.4246 0.0000 0.2856
  T1u: 0.0000 0.1710 0.0000 0.4083 0.0000
  T2u: 0.0000 0.0000 0.0000 0.5271 0.0000
WF6 bond length (rough input): 1.80 angstrom
basis functions: SVP 116, TZVP 226
TZVP levels: energy/eV; W s,p,d,f shares/%; pi part of F p/%
  T1g        -18.354; 0.00 0.00 0.00 0.00; 100.0
  T2u        -19.222; 0.00 0.00 0.00 3.57; 100.0
  T2g        -22.010; 0.00 0.00 23.30 0.00; 100.0
  T1u upper  -19.014; 0.00 3.26 0.00 5.56; 23.3
  T1u lower  -19.866; 0.00 5.13 0.00 0.34; 77.5
highest occupied level: T1g
basis shift TZVP-SVP of T1g energy: 0.243 eV
level minus T1g: TZVP; basis shift; shift at 1.85 angstrom (eV)
  T2u       -0.868; 0.009; 0.126
  T2g       -3.656; 0.068; 0.410
  T1u upper -0.660; -0.014; 0.081
  T1u lower -1.512; -0.109; 0.085
W d share of T2g, SVP: 24.62 %
shift when W s,p,d are removed (eV):
  T1g 0.0000, T2u 0.0000, T2g 1.677
F spin-orbit splitting of T1g (bare nucleus): 0.0344 eV
W s,p,d share of T1g from F spin-orbit: 8.5e-04 %
W 5d spin-orbit constant (rough input): 0.3 eV
estimated W spin-orbit splitting of T2g: 0.105 eV
temperature (rough input): 700 K; kT/2 = 0.0302 eV
trial bend: four F atoms moved by 0.10 angstrom
  T2u bend: energy rise 0.0356 eV, W s,p,d in T1g 0.083 %
    thermal rms move 0.092 angstrom, share (3 modes) 0.211 %
  T2g bend: energy rise 0.1775 eV, W s,p,d in T1g 0.044 %
    thermal rms move 0.041 angstrom, share (3 modes) 0.022 %
verified
```
